# Why a half-wave film leaves its substrate's reflectance unchanged

Q: I want to coat a polished SiC wafer with an alumina-like film by atomic layer deposition. My reflectance calculation, at 633 nm and normal incidence, returns the bare-wafer value when the film is half a wavelength thick. If I change the film index and readjust the thickness, I get the same value again. Why does the film drop out?

A: Because the electric and magnetic fields at its front face are both minus those at its back face. Reflection depends on their ratio, and the ratio does not notice a common sign.

The conditions are these. The film is uniform, isotropic, non-magnetic and lossless, with real index \(n\) and flat, parallel faces. The light is coherent across it. "Half a wavelength" refers to the wavelength inside the film, so

\[
d=\frac{\lambda_0}{2n},
\]

where \(\lambda_0\) is the vacuum wavelength. The thickness must be chosen anew for each index. The incident medium has real index \(n_0\), and the substrate has index \(n_s\), which may be complex. For now the substrate has no rear face.

Q: Show me the sign reversal from Maxwell's equations.

A: Let \(z\) point into the substrate, with \(z=0\) at the film's front face and \(z=d\) at its back. Fields vary as \(e^{-i\omega t}\). Take \(E\) along \(x\) and the magnetic field along \(y\), and let \(H\) be the magnetic field multiplied by the vacuum impedance, so that both have the same unit. With \(k_0=2\pi/\lambda_0\), the two curl equations become

\[
\frac{dE}{dz}=ik_0H,\qquad \frac{dH}{dz}=ik_0n^2E .
\]

Eliminating \(H\) gives \(E''=-k_0^2n^2E\). The general solution is a forward wave plus a backward wave, and \(H\) follows from the first equation:

\[
E=a\,e^{ik_0nz}+b\,e^{-ik_0nz},\qquad
H=n\left(a\,e^{ik_0nz}-b\,e^{-ik_0nz}\right).
\]

Crossing a half-wave film multiplies the forward wave by \(e^{i\pi}=-1\) and the backward wave by \(e^{-i\pi}=-1\). The factor is the same for both, so any mixture of the two reverses sign as a whole.

Q: Where does the characteristic matrix come in?

A: It relates the fields at the two faces without mentioning \(a\) and \(b\). Define the phase thickness \(\delta=k_0nd\). At the back face,

\[
E_b=a e^{i\delta}+b e^{-i\delta},\qquad
\frac{H_b}{n}=a e^{i\delta}-b e^{-i\delta}.
\]

Half the sum and half the difference give

\[
a=\tfrac12e^{-i\delta}\left(E_b+\frac{H_b}{n}\right),\qquad
b=\tfrac12e^{i\delta}\left(E_b-\frac{H_b}{n}\right).
\]

At the front face \(E_f=a+b\) and \(H_f=n(a-b)\). Inserting \(a\) and \(b\), and using \(e^{-i\delta}+e^{i\delta}=2\cos\delta\) and \(e^{-i\delta}-e^{i\delta}=-2i\sin\delta\), we find

\[
\begin{pmatrix}E_f\\H_f\end{pmatrix}
=M\begin{pmatrix}E_b\\H_b\end{pmatrix},\qquad
M=\begin{pmatrix}\cos\delta&-\dfrac{i}{n}\sin\delta\\[4pt]-in\sin\delta&\cos\delta\end{pmatrix}.
\]

Apart from its place inside \(\delta\), the index appears only in the off-diagonal entries, and there it multiplies or divides \(\sin\delta\). For the half-wave film,

\[
\delta=\frac{2\pi}{\lambda_0}\,n\,\frac{\lambda_0}{2n}=\pi,
\qquad \sin\delta=0,\quad\cos\delta=-1,\qquad M=-I .
\]

As a test, the two field equations were integrated numerically through half-wave films of index 1.2, 1.65, 2.4 and 3.5. No entry of \(M+I\) exceeded about \(10^{-11}\) in size. A film of \(m\) half-waves has \(\delta=m\pi\) and \(M=(-1)^mI\), so it drops out too.

Q: And how does that fix the reflectance?

A: Send in a wave of unit amplitude and call the reflected amplitude \(r\). Tangential \(E\) and \(H\) are continuous, so at the front face \(E_f=1+r\) and \(H_f=n_0(1-r)\). Let \(Y=H_f/E_f\). Then

\[
Y(1+r)=n_0(1-r)\quad\Rightarrow\quad r=\frac{n_0-Y}{n_0+Y}.
\]

The substrate carries only a forward wave, so \(H_b=n_sE_b\). With \(M=-I\),

\[
Y=\frac{-H_b}{-E_b}=n_s,\qquad r=\frac{n_0-n_s}{n_0+n_s}.
\]

This is the bare-substrate amplitude, phase included, when each phase is referred to the surface that the light meets first. The reflectance \(R=|r|^2\) is therefore unchanged. Nothing here required \(n_s\) to be real.

The film does leave a mark on the transmitted amplitude just inside the substrate:

\[
t=E_b=-E_f=-(1+r)=-\frac{2n_0}{n_0+n_s}.
\]

The bare surface gives the same expression with a plus sign. The transmitted power is the same.

Q: But the film has two surfaces, and each reflects. Surely those reflections depend on its index?

A: They do, but their coherent sum does not. Let

\[
r_{01}=\frac{n_0-n}{n_0+n},\qquad r_{12}=\frac{n-n_s}{n+n_s},\qquad x=e^{2i\delta}.
\]

Light that enters the film, reflects at the back and leaves again picks up the two front-face transmission factors, \((1+r_{01})(1-r_{01})=1-r_{01}^2\). Each further round trip contributes \(-r_{01}r_{12}x\), since the front face reflects with \(-r_{01}\) from inside. The geometric series gives

\[
r=r_{01}+\frac{(1-r_{01}^2)\,r_{12}x}{1+r_{01}r_{12}x}
=\frac{r_{01}+r_{12}x}{1+r_{01}r_{12}x},
\]

because the terms \(\pm r_{01}^2r_{12}x\) cancel over the common denominator. At half-wave thickness the round-trip phase is \(2\pi\) and \(x=1\). Multiply top and bottom by \((n_0+n)(n+n_s)\):

\[
r=\frac{(n_0-n)(n+n_s)+(n-n_s)(n_0+n)}{(n_0+n)(n+n_s)+(n_0-n)(n-n_s)}
=\frac{2n(n_0-n_s)}{2n(n_0+n_s)} .
\]

The film index cancels as a common factor \(2n\).

Q: Put my film into it.

A: Take rough typical indices: 1.00 for air, 1.65 for the film and 2.60 for SiC. The thickness is \(633/(2\times1.65)=191.8\) nm. The face reflections are \(r_{01}=-0.2453\) and \(r_{12}=-0.2235\), so

\[
r=\frac{-0.2453-0.2235}{1+0.2453\times0.2235}=\frac{-0.4688}{1.0548}=-0.4444,
\]

which equals \((1-2.6)/(1+2.6)\). Both cases give \(R=19.75\,\%\).

The field inside shows that the film is not idle. At the front face the forward amplitude is 0.7155 and the backward amplitude is \(-0.1599\). Their sum gives \(E_f=0.5556\), and \(1.65\,(0.7155+0.1599)\) gives \(H_f=1.444\). At the back face the fields are \(-0.5556\) and \(-1.444\). Their ratio is 2.60 at both faces, the index of SiC.

Q: What happens at other thicknesses?

A: For real indices there is a compact answer. Using \(H_b=n_sE_b\) in the matrix,

\[
Y=\frac{n_s\cos\delta-in\sin\delta}{\cos\delta-i(n_s/n)\sin\delta}.
\]

Insert this in \(r=(n_0-Y)/(n_0+Y)\) and multiply through by the denominator of \(Y\):

\[
r=\frac{(n_0-n_s)\cos\delta+i\left(n-n_0n_s/n\right)\sin\delta}
{(n_0+n_s)\cos\delta-i\left(n+n_0n_s/n\right)\sin\delta}.
\]

Let \(D\) be the squared modulus of the denominator. The numerator's squared modulus is smaller by \(4n_0n_s(\cos^2\delta+\sin^2\delta)=4n_0n_s\), because \((p+q)^2-(p-q)^2=4pq\) for each part. Hence \(R=1-4n_0n_s/D\). Replacing \(\cos^2\delta\) by \(1-\sin^2\delta\) in \(D\),

\[
D=(n_0+n_s)^2+B\sin^2\delta,
\]
\[
B=\left(n+\frac{n_0n_s}{n}\right)^2-(n_0+n_s)^2
=\frac{(n^2-n_0^2)(n^2-n_s^2)}{n^2}.
\]

So \(R\) equals the bare value \(R_0\) only if \(\sin\delta=0\), or if the film matches one of its neighbours, \(n=n_0\) or \(n=n_s\).

The sign of \(B\) tells you what a growth curve does. If \(n\) lies between \(n_0\) and \(n_s\), then \(B<0\) and the half-wave point is a maximum of \(R\). If \(n\) is above both, \(B>0\) and it is a minimum. Your film has \(B=-2.554\), so its reflectance rises to the bare value at half-wave thickness.

The contrast is greatest at a quarter wave, where \(\cos\delta=0\) and

\[
r=\frac{n_0n_s-n^2}{n_0n_s+n^2}=\frac{2.6000-2.7225}{5.3225}=-0.023 .
\]

At 95.9 nm your film is thus nearly antireflecting, with \(R=0.05\,\%\). Doubling its thickness restores 19.75 %.

Q: Could I read the film index from the half-wave reflectance?

A: No, since this model gives the same value for every index there. The quarter-wave value does carry the index. With the air and SiC indices held fixed:

| Film index | Half-wave \(d\) (nm) | \(R\) half-wave (%) | \(R\) quarter-wave (%) |
|---|---|---|---|
| 1.46 | 216.8 | 19.75 | 0.98 |
| 1.65 | 191.8 | 19.75 | 0.05 |
| 2.40 | 131.9 | 19.75 | 14.29 |
| 3.00 | 105.5 | 19.75 | 30.44 |

Even the quarter-wave value can leave a choice between two indices, \(n\) and \(n_0n_s/n\), because \(R\) does not give the sign of \(r\). Here 1.65 and \(2.60/1.65\approx1.576\) give the same value.

The half-wave thickness differs from row to row, so the half-wave value is independent of the index only if the thickness is readjusted. If you keep 191.8 nm but change the index to 2.4, the phase thickness becomes \(\pi\times2.4/1.65=1.45\pi\). The film is no longer half-wave, and \(R\) is 14.41 %.

Q: My thickness will not be perfect. How fast does the result fail?

A: Slowly, as long as the substrate index is real. Write \(\delta=\pi+\varepsilon\), so \(\sin^2\delta\approx\varepsilon^2\). Since \(1-R_0=4n_0n_s/(n_0+n_s)^2\),

\[
R=1-\frac{1-R_0}{1+B\varepsilon^2/(n_0+n_s)^2}
\quad\Rightarrow\quad
R-R_0\approx(1-R_0)\frac{B\varepsilon^2}{(n_0+n_s)^2}.
\]

The error enters squared. For a film 1 % too thick, \(\varepsilon=0.01\pi=0.0314\), and

\[
R-R_0\approx0.8025\times\frac{-2.554}{12.96}\times(0.0314)^2=-1.6\times10^{-4},
\]

or \(-0.016\) percentage points. The full calculation gives the same figure. The square law rests on a real \(n_s\). On a strongly absorbing substrate the error is of first order: for \(n_s=2+3i\), films 1 % too thin and 1 % too thick change \(R\) by \(+0.46\) and \(-0.51\) points.

Q: And if the film absorbs a little?

A: Then the error is of first order. Replace \(n\) by \(n+ik\) with small \(k>0\), keeping \(d=\lambda_0/(2n)\). The phase thickness becomes \(\pi+i\beta\), with \(\beta=\pi k/n\). To first order \(\cos\delta\approx-1\) and \(\sin\delta\approx-i\beta\), so

\[
M\approx-\begin{pmatrix}1&\beta/n\\ n\beta&1\end{pmatrix}.
\]

The change of \(n\) in the prefactors matters only at second order, because they multiply \(\beta\). Then

\[
Y\approx\frac{n_s+n\beta}{1+\beta n_s/n}
\approx n_s+\beta\left(n-\frac{n_s^2}{n}\right)
=n_s+\pi k\,\frac{n^2-n_s^2}{n^2}.
\]

For real \(n_s\), this \(Y\) is real and \(R=[(Y-n_0)/(Y+n_0)]^2\). Its slope at \(Y=n_s\) is

\[
S=\frac{dR}{dY}=2\,\frac{n_s-n_0}{n_s+n_0}\cdot\frac{2n_0}{(n_s+n_0)^2}
=\frac{4n_0(n_s-n_0)}{(n_s+n_0)^3}=0.137 .
\]

For \(k=0.001\), \(Y\) changes by \(-0.00466\) and \(R\) by \(0.137\times(-0.00466)=-6.4\times10^{-4}\), or \(-0.064\) points. The forward and backward waves no longer share one factor: crossing the film multiplies one by \(-e^{-\beta}\) and the other by \(-e^{\beta}\). Their mixture therefore changes from face to face.

Q: What if the index drifts during growth?

A: That is also a first-order error. Let \(n(z)\) vary weakly and linearly, with the total phase still \(\pi\). Write

\[
E=\frac{a+b}{\sqrt n},\qquad H=\sqrt n\,(a-b),
\]

where \(a\) and \(b\) now depend on \(z\). Substituting in the two field equations gives

\[
a'+b'=ik_0n(a-b)+\frac{n'}{2n}(a+b),
\]
\[
a'-b'=ik_0n(a+b)-\frac{n'}{2n}(a-b).
\]

Half their sum and half their difference are

\[
a'=ik_0n\,a+\frac{n'}{2n}\,b,\qquad b'=-ik_0n\,b+\frac{n'}{2n}\,a .
\]

The gradient turns one wave into the other. Relative to the wave it joins, the converted light has phase \(\mp2\phi\), where \(\phi=k_0\int_0^z n\,dz'\) runs from 0 to \(\pi\). To first order \(n'/2n\) is constant and \(\phi\) grows uniformly, so the contributions cover one full cycle and cancel. Both \(a\) and \(b\) then simply reverse sign across the film. Hence \(\sqrt n\,E\) and \(H/\sqrt n\) reverse sign, and

\[
Y\approx n_s\frac{n_{\rm front}}{n_{\rm back}},\qquad
R-R_0\approx S\,n_s\,\frac{n_{\rm front}-n_{\rm back}}{n}.
\]

If the front index exceeds the back index by 1 %, this gives \(0.137\times2.6\times0.01=0.0036\), or \(+0.36\) points. Numerical integration through the graded film also gives \(+0.36\) points. The figure belongs to the linear profile. With the same 1 % difference between the faces, a step at mid-film gives about \(+0.72\) points, and a change confined to the tenth of the film next to the substrate gives about \(+0.02\).

Q: How does all this compare with a real wafer on my bench?

A: The indices are rough values for such materials in the visible. For SiC at 633 nm, about 2.63 is more realistic than 2.60; it raises the bare reflectance from 19.75 % to about 20.2 %, a slightly larger shift than the 1 % linear gradient causes. Use the measured index of your wafer for an absolute comparison. At a rough growth of 0.1 nm per cycle, 191.8 nm takes roughly 1900 cycles, which is thick for atomic layer deposition. The defects above are trial sizes, not measurements. A 10° tilt, a 10 nm band, a 1 nm rough top layer or a 1 nm interfacial oxide, each taken alone with the film thickness held fixed, changes \(R\) by 0.005 points or less in the model. The tilt is compared with bare SiC at the same angle. The band is flat-topped and its average ignores dispersion; a Gaussian band of 10 nm full width at half maximum gives 0.007 points instead. Among the film and illumination effects listed in the output below, the 1 % linear gradient is the largest; the 1 % step at mid-film, which is not listed there, has about twice its effect.

The rear face of a transparent wafer matters far more for the absolute reading. Take a wafer 350 µm thick, polished on both sides, and light with a 10 nm band. The coherence length is roughly \(\lambda_0^2/\Delta\lambda=40\) µm. The round-trip optical path is 0.633 µm in the film and 1820 µm in the wafer. Amplitudes therefore add in the film, but intensities add in the wafer. For a bare, lossless wafer,

\[
R_{\rm total}=R_0+(1-R_0)^2R_0\left(1+R_0^2+R_0^4+\dots\right)
\]
\[
=R_0+\frac{R_0(1-R_0)^2}{1-R_0^2}=\frac{2R_0}{1+R_0}=32.99\,\% .
\]

The half-wave film leaves this total unchanged, because \(M=-I\) preserves the reflected and transmitted powers from either side. A quarter-wave film on the front face alone gives 19.79 %, nearly all of it from the bare rear face. That is close to the 19.75 % of a single bare surface. Atomic layer deposition can coat the rear face too. With equal quarter-wave films on both faces the total falls to about 0.11 %, whereas half-wave films on both still give 32.99 %. Before you interpret the reading, you must therefore know whether the rear face is coated and whether your instrument collects its reflection. These totals also assume a lossless wafer, and doped SiC can absorb in the visible: an absorption coefficient of 5 cm\(^{-1}\) lowers the bare total to about 29 %, and 20 cm\(^{-1}\) to about 23 %. The film defects were sized without a rear face. With the reflection of a bare, lossless rear face collected, the thickness, absorption and gradient shifts become \(-0.011\), \(-0.16\) and \(+0.25\) points.

Q: With a narrow-line laser, the wafer itself would show interference. Does the film then reappear?

A: Not at the design wavelength. The wafer and its rear face then present some complex ratio \(Y_b=H_b/E_b\) at the back of the film, in place of \(n_s\). The half-wave film passes that ratio on unchanged, since \(-H_b/(-E_b)=Y_b\). The same holds for any linear stack beneath it. The reflectance may differ greatly from 19.75 %, but at that wavelength it is the same with and without the ideal half-wave film. Because \(Y_b\) is in general complex, a thickness error now enters at first order: a film 1 % too thick shifts \(R\) by up to about \(\pm0.9\) points, depending on where the wafer sits on its fringe. The numerical output below lists the main computed values.

## Computed values

```
Wavelength: 633 nm
Indices air, film, SiC (rough): 1.00, 1.65, 2.60
Half-wave film thickness: 191.8 nm
Quarter-wave film thickness: 95.9 nm
Growth per cycle (rough): 0.1 nm
Cycles for half-wave film: 1918
Largest entry of M + I, integrated: 9e-12
r air/film: -0.2453
r film/SiC: -0.2235
r bare SiC: -0.4444
r with half-wave film: -0.4444
t bare SiC: 0.5556
t with half-wave film: -0.5556
Forward amplitude in film at front: 0.7155
Backward amplitude in film at front: -0.1599
E at front, back face: 0.5556, -0.5556
H at front, back face: 1.4444, -1.4444
R bare SiC: 19.75 %
R half-wave film: 19.75 %
R quarter-wave film: 0.05 %
B for this film: -2.554
Film index | half-wave d (nm) | R half (%) | R quarter (%)
1.46 | 216.8 | 19.75 | 0.98
1.65 | 191.8 | 19.75 | 0.05
2.10 | 150.7 | 19.75 | 6.67
2.40 | 131.9 | 19.75 | 14.29
3.00 | 105.5 | 19.75 | 30.44
R, index 2.4 but d = 191.8 nm: 14.41 %
Change of R from neglected effects, percentage points:
  thickness +1 %: -0.0156
  absorption k = 0.001: -0.0637
  index 1 % higher at front: +0.3575
  tilt 10 deg, s: -0.0049
  tilt 10 deg, p: -0.0047
  10 nm band average: -0.0033
  1 nm rough top layer: -0.0026
  1 nm interfacial oxide: -0.0032
Thickness law predicts: -0.0156 points
Absorption law predicts: -0.0639 points
Gradient law predicts: +0.3567 points
Largest of these effects: index 1 % higher at front
Wafer thickness (rough): 350 um
Coherence length, 10 nm band: 40.1 um
Round-trip optical path in film: 0.633 um
Round-trip optical path in wafer: 1820 um
Total R with rear face, bare: 32.99 %
Total R with rear face, half-wave: 32.99 %
Total R with rear face, quarter-wave: 19.79 %
```
